**Barrier difference and current ratio for type-A and type-B NiSi2 on Si(111)**

The program tests the thermionic result $J_A/J_B=\exp[(\phi_B-\phi_A)/kT]$, where $J$ is current density, $\phi$ the electron barrier, $k$ Boltzmann's constant and $T$ temperature. The result assumes equal electron transmission through the two interfaces. The program builds both unrelaxed interfaces and asserts that Ni has seven Si neighbours in each, while its distance to the nearest atom in the second silicon plane differs. A numerical solution of Poisson's equation asserts the size and sign of the dipole step, taking the 0.14 eV difference as input. A momentum-space sum checks the Richardson constant, and integration over bulk electron velocities checks the currents and their ratio. Further assertions check the depletion field, the image-force lowering, the tunnelling exponent at one energy and the supply velocity. The output gives a ratio of 224.9 at 300 K and an equivalent charge shift of 0.0042 electron per interface cell. Rough corrections for the chosen diode, including a very small one for recombination, multiply to give a ratio of 193. They are estimated separately, and the tunnelling factors are too large because they ignore the image-force rounding of the barrier top, so the estimate supports only a ratio of about 200. Without those corrections, a 1% share of independently conducting type-A area in the B contact reduces the ratio from 224.9 to 69.4.

## Numerical verification

```python
# Result under test: NiSi2/Si(111) types A and B differ only by a 180-degree
# turn of the silicide, yet their electron barriers differ by 0.14 eV.
# A bulk-only rule gives zero difference; an interface dipole can supply it.
# Thermionic current ratio: J_A/J_B = exp((phi_B - phi_A)/kT).
# phi: electron barrier, bend: band bending (J), Nd: donor density,
# ml, mt: longitudinal and transverse silicon masses in units of m0.
# Internal units are SI; printed units are stated on each line.
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize_scalar, brentq

e, k, h, hbar, m0, eps0 = C.e, C.k, C.h, C.hbar, C.m_e, C.epsilon_0
T = 300.0
kT = k * T
phi = {"A": 0.65 * e, "B": 0.79 * e}
delta = phi["B"] - phi["A"]
a = 0.543e-9
Nd = 1e22
bias = 0.10
eps = 11.7 * eps0
ml, mt = 0.916, 0.19
mobility = 0.12
ni, lifetime = 1e16, 1e-6
thickness = 500e-6

# --- Geometry: unreconstructed interface, silicide matched to silicon ---
normal = np.ones(3) / np.sqrt(3)
grid = np.array([(i, j, l) for i in range(-6, 7) for j in range(-6, 7)
                 for l in range(-6, 7) if (i + j + l) % 2 == 0]) / 2.0
quarter = np.ones(3) / 4


def keep(points, condition):
    return points[condition(points @ normal)]


substrate = keep(np.vstack([grid, grid + quarter]), lambda z: z < 0.01)
film_si = keep(np.vstack([grid + quarter, grid - quarter]),
               lambda z: z > 0.4)
nickel = np.array([0.5, 0.5, 0.0])


def turn(r):
    return 2 * np.outer(r @ normal, normal) - r


coordination, second_plane, bond = {}, {}, {}
for kind in "AB":
    si = film_si if kind == "A" else turn(film_si)
    ni_atom = nickel if kind == "A" else turn(nickel[None, :])[0]
    all_si = np.vstack([si, substrate])
    dist = np.linalg.norm(all_si - ni_atom, axis=1)
    coordination[kind] = int(np.sum(dist < 0.45))
    height = substrate @ normal
    plane = substrate[(height < -0.1) & (height > -0.2)]
    second_plane[kind] = a * np.linalg.norm(plane - ni_atom, axis=1).min()
    bond[kind] = a * np.linalg.norm(si, axis=1).min()
assert coordination["A"] == coordination["B"] == 7
assert abs(bond["A"] - bond["B"]) < 1e-15
assert abs(second_plane["A"] - second_plane["B"]) > 0.02e-9

# --- Interface dipole: formula against two integrations of Poisson ---
area = np.sqrt(3) * a**2 / 4
edge1, edge2 = a / 2 * np.array([[1, -1, 0], [0, 1, -1]])
assert np.isclose(area, np.linalg.norm(np.cross(edge1, edge2)))
dipole_area = eps0 * delta / e
dipole_cell = dipole_area * area
moved = dipole_cell / bond["A"]
z = np.linspace(-0.5e-9, 0.8e-9, 20001)   # metal at left, silicon at right
width = 0.04e-9


def cloud(centre):
    return np.exp(-((z - centre) / width)**2 / 2) / (
        width * np.sqrt(2 * np.pi))


rho = moved / area * (cloud(0.0) - cloud(bond["A"]))
field_z = cumulative_trapezoid(rho, z, initial=0) / eps0
potential = -cumulative_trapezoid(field_z, z, initial=0)
electron_step = -e * (potential[-1] - potential[0])
assert np.isclose(electron_step, delta, rtol=1e-4)

# --- Richardson constant: formula against a 3D momentum sum ---
mass_factor = 6 * np.sqrt((mt**2 + 2 * ml * mt) / 3)
richardson = 4 * np.pi * e * m0 * k**2 / h**3 * mass_factor
px = np.linspace(-6, 6, 91) * np.sqrt(ml)
pt = np.linspace(-6, 6, 91) * np.sqrt(mt)
X, Y, Z = np.meshgrid(px, pt, pt, indexing="ij")
speed = (X / ml + Y / mt + Z / mt) / np.sqrt(3)
weight = np.exp(-(X**2 / ml + (Y**2 + Z**2) / mt) / 2)
cell = (px[1] - px[0]) * (pt[1] - pt[0])**2
flux_sum = np.sum(np.maximum(speed, 0) * weight) * cell
summed = 6 * 2 * e * m0 * k**2 / h**3 * flux_sum
assert np.isclose(summed, richardson, rtol=3e-3)

# --- Currents: formula against bulk electrons that can cross ---
m_normal = 3 * m0 / (1 / ml + 2 / mt)
m_dos = m0 * (ml * mt**2)**(1 / 3)
Nc = 12 * (2 * np.pi * m_dos * kT / h**2)**1.5
fermi_gap = kT * np.log(Nc / Nd)


def crossing_current(bend):
    u0 = np.sqrt(2 * bend / kT)
    part = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                u0, u0 + 10, epsabs=0, epsrel=1e-10)[0]
    return e * Nd * np.sqrt(kT / m_normal) * part


def emission(barrier, volts):
    return richardson * T**2 * np.exp(-barrier / kT) * np.expm1(
        e * volts / kT)


J, direct, bend = {}, {}, {}
for kind in "AB":
    J[kind] = emission(phi[kind], bias)
    bend[kind] = phi[kind] - fermi_gap - e * bias
    direct[kind] = (crossing_current(bend[kind])
                    - crossing_current(bend[kind] + e * bias))
    assert np.isclose(direct[kind], J[kind], rtol=1e-6)
ratio = np.exp(delta / kT)
assert np.isclose(direct["A"] / direct["B"], ratio, rtol=1e-6)

# --- Sizes of effects left out of the simple ratio ---
field, lowering, tunnel, diffusion = {}, {}, {}, {}
recomb, series, depletion = {}, {}, {}
v_emission = richardson * T**2 / (e * Nc)
resistance = thickness / (e * Nd * mobility)
curvature = e**2 * Nd / (2 * eps)


def wkb_exponent(depth, b):
    energy = b - depth
    bracket = np.sqrt(b * depth) - energy * np.log(
        (np.sqrt(b) + np.sqrt(depth)) / np.sqrt(energy))
    return np.sqrt(2 * m_normal / curvature) / hbar * bracket


for kind in "AB":
    b = bend[kind]
    W = np.sqrt(b / curvature)
    depletion[kind] = W
    F = np.sqrt(2 * Nd * b / eps)
    field[kind] = F
    # field with mobile electrons retained in the charge density
    charge = quad(lambda s: 1 - np.exp(-s), 0, b / kT)[0]
    assert np.isclose(F, np.sqrt(2 * Nd * kT * charge / eps), rtol=0.05)
    # image-force lowering, checked by locating the barrier maximum
    lowering[kind] = np.sqrt(e**3 * F / (4 * np.pi * eps))
    top = minimize_scalar(
        lambda x: (e**2 / (16 * np.pi * eps * x * 1e-9)
                   + e * F * x * 1e-9) / e,
        bounds=(0.1, 50), method="bounded")
    assert np.isclose(top.fun * e, lowering[kind], rtol=1e-5)
    # tunnelling below a sharp barrier top; ignoring the image-force
    # rounding makes these factors too large. The exponent is checked
    # at one energy by direct action integration
    depth = 2 * kT
    y0 = np.sqrt((b - depth) / curvature)
    action = quad(lambda s: np.sqrt(max(
        curvature * (y0 + s * (W - y0))**2 - (b - depth), 0) / kT),
        0, 1)[0] * (W - y0) * np.sqrt(kT)
    assert np.isclose(2 * np.sqrt(2 * m_normal) / hbar * action,
                      wkb_exponent(depth, b), rtol=1e-5)
    tunnel[kind] = 1 + quad(
        lambda u: np.exp(u - wkb_exponent(u * kT, b)),
        0, 0.999 * b / kT, limit=200)[0]
    # supply of electrons by drift and diffusion through the barrier;
    # only a rough estimate, because the mean free path is longer than
    # the distance over which the barrier falls by kT
    length = W * quad(lambda s: np.exp(-b * (1 - (1 - s)**2) / kT),
                      0, 1)[0]
    v_supply = mobility * kT / e / length
    assert np.isclose(v_supply, mobility * F, rtol=0.10)
    diffusion[kind] = 1 / (1 + v_emission / v_supply)
    recomb[kind] = e * ni * W / (2 * lifetime) * np.expm1(
        e * bias / (2 * kT))
    series[kind] = brentq(
        lambda j: j - emission(phi[kind], bias - j * resistance),
        0, J[kind]) / J[kind]

D_hole = 1.2e-3
hole_current = e * D_hole * ni**2 / (
    np.sqrt(D_hole * lifetime) * Nd) * np.expm1(e * bias / kT)
change = {
    "image force": np.exp((lowering["A"] - lowering["B"]) / kT),
    "tunnelling": tunnel["A"] / tunnel["B"],
    "drift-diffusion": diffusion["A"] / diffusion["B"],
    "recombination": (1 + recomb["A"] / J["A"])
    / (1 + recomb["B"] / J["B"]),
    "series resistance": series["A"] / series["B"]}
combined = np.prod(list(change.values()))
assert 0.5 < combined < 1.5     # the order of magnitude must survive

# A small share of type-A area inside a nominal type-B contact
share = 0.01
mixed_ratio = J["A"] / (share * J["A"] + (1 - share) * J["B"])
apparent = kT * np.log(mixed_ratio)
assert apparent < delta

print(f"Temperature: {T:.0f} K; kT = {kT/e:.5f} eV")
print(f"Input barriers A, B: {phi['A']/e:.2f}, {phi['B']/e:.2f} eV")
print(f"Barrier difference: {delta/e:.2f} eV")
print(f"Silicon lattice constant (input): {a*1e9:.3f} nm")
print(f"Si neighbours of interface Ni, A and B: "
      f"{coordination['A']}, {coordination['B']}")
print(f"Si-Si bond across interface, A and B: "
      f"{bond['A']*1e9:.3f}, {bond['B']*1e9:.3f} nm")
print(f"Ni to second Si plane, nearest atom, A and B: "
      f"{second_plane['A']*1e9:.3f}, {second_plane['B']*1e9:.3f} nm")
print(f"Interface cell area: {area*1e18:.4f} nm^2")
print(f"Dipole difference per area: {dipole_area:.3e} C/m")
print(f"Dipole difference per cell: {dipole_cell/e*1e9:.5f} e nm")
print(f"Charge moved over one bond: {moved/e:.5f} e per cell")
print(f"Electron step from Poisson: {electron_step/e:.4f} eV")
print(f"Input masses ml, mt: {ml:.3f}, {mt:.3f} m0")
print(f"Richardson constant: {richardson/1e4:.1f} A/(cm^2 K^2)")
print(f"Donor density (input): {Nd/1e6:.1e} cm^-3")
print(f"Conduction-band density Nc: {Nc/1e6:.3e} cm^-3")
print(f"Nd/Nc (degeneracy check): {Nd/Nc:.2e}")
print(f"Conduction edge above Fermi level: {fermi_gap/e:.3f} eV")
print(f"Forward bias (input): {bias:.2f} V")
print(f"Band bending at bias, A and B: "
      f"{bend['A']/e:.3f}, {bend['B']/e:.3f} eV")
for kind in "AB":
    print(f"Current density {kind}: {J[kind]/1e4:.3e} A/cm^2")
print(f"Exponent delta/kT: {delta/kT:.4f}")
print(f"Current ratio J_A/J_B: {ratio:.1f}")
print(f"Ratio from velocity integration: {direct['A']/direct['B']:.1f}")
print(f"Decades of current: {np.log10(ratio):.2f}")
print(f"Factor per 0.01 eV error: {np.exp(0.01*e/kT):.3f}")
for temp in (293, 350):
    print(f"Ratio at {temp} K: {np.exp(delta/(k*temp)):.1f}")
print(f"Inputs: relative permittivity {eps/eps0:.1f}, "
      f"mobility {mobility*1e4:.0f} cm^2/(V s)")
print(f"Inputs: ni {ni/1e6:.1e} cm^-3, lifetime {lifetime*1e6:.1f} us, "
      f"wafer {thickness*1e6:.0f} um")
for kind in "AB":
    print(f"{kind}: depletion approximation: width {depletion[kind]*1e9:.0f} nm, "
          f"peak field {field[kind]/1e8:.4f} MV/cm")
    print(f"{kind}: image lowering {lowering[kind]/e:.4f} eV, "
          f"tunnelling factor {tunnel[kind]:.3f}")
    print(f"{kind}: drift-diffusion factor {diffusion[kind]:.3f}, "
          f"series factor {series[kind]:.4f}")
    print(f"{kind}: recombination current {recomb[kind]/1e4:.2e} A/cm^2")
print(f"Hole injection current: {hole_current/1e4:.2e} A/cm^2")
for name, value in change.items():
    print(f"Ratio multiplier, {name}: {value:.3f}")
print(f"Product of multipliers (rough): {combined:.3f}")
print(f"Ratio after these corrections (rough): {ratio*combined:.0f}")
print(f"Type-A share assumed in B contact: {100*share:.1f} %")
print(f"Ratio with that share: {mixed_ratio:.1f}")
print(f"Apparent barrier difference: {apparent/e:.3f} eV")
print(f"Type-A share that doubles B current: {100/(ratio-1):.2f} %")
print("all tests passed")
```

Running it gives:

```
Temperature: 300 K; kT = 0.02585 eV
Input barriers A, B: 0.65, 0.79 eV
Barrier difference: 0.14 eV
Silicon lattice constant (input): 0.543 nm
Si neighbours of interface Ni, A and B: 7, 7
Si-Si bond across interface, A and B: 0.235, 0.235 nm
Ni to second Si plane, nearest atom, A and B: 0.450, 0.392 nm
Interface cell area: 0.1277 nm^2
Dipole difference per area: 1.240e-12 C/m
Dipole difference per cell: 0.00099 e nm
Charge moved over one bond: 0.00420 e per cell
Electron step from Poisson: 0.1400 eV
Input masses ml, mt: 0.916, 0.190 m0
Richardson constant: 258.0 A/(cm^2 K^2)
Donor density (input): 1.0e+16 cm^-3
Conduction-band density Nc: 2.738e+19 cm^-3
Nd/Nc (degeneracy check): 3.65e-04
Conduction edge above Fermi level: 0.205 eV
Forward bias (input): 0.10 V
Band bending at bias, A and B: 0.345, 0.485 eV
Current density A: 1.310e-02 A/cm^2
Current density B: 5.824e-05 A/cm^2
Exponent delta/kT: 5.4154
Current ratio J_A/J_B: 224.9
Ratio from velocity integration: 224.9
Decades of current: 2.35
Factor per 0.01 eV error: 1.472
Ratio at 293 K: 255.9
Ratio at 350 K: 103.7
Inputs: relative permittivity 11.7, mobility 1200 cm^2/(V s)
Inputs: ni 1.0e+10 cm^-3, lifetime 1.0 us, wafer 500 um
A: depletion approximation: width 211 nm, peak field 0.0327 MV/cm
A: image lowering 0.0201 eV, tunnelling factor 1.435
A: drift-diffusion factor 0.877, series factor 0.9868
A: recombination current 1.00e-07 A/cm^2
B: depletion approximation: width 251 nm, peak field 0.0387 MV/cm
B: image lowering 0.0218 eV, tunnelling factor 1.506
B: drift-diffusion factor 0.895, series factor 0.9999
B: recombination current 1.19e-07 A/cm^2
Hole injection current: 2.60e-10 A/cm^2
Ratio multiplier, image force: 0.933
Ratio multiplier, tunnelling: 0.953
Ratio multiplier, drift-diffusion: 0.979
Ratio multiplier, recombination: 0.998
Ratio multiplier, series resistance: 0.987
Product of multipliers (rough): 0.858
Ratio after these corrections (rough): 193
Type-A share assumed in B contact: 1.0 %
Ratio with that share: 69.4
Apparent barrier difference: 0.110 eV
Type-A share that doubles B current: 0.45 %
all tests passed
```
